A changed partial charge on aluminium does not prove redox

**Definitions and conventions**

The molecules here are neutral and closed-shell, and each is described by one determinant of doubly occupied orbitals. Charges are in units of the elementary charge e, so an atom with nuclear charge Z_A that keeps N electrons has charge Z_A − N.

Let χ_μ be orthonormal functions, each belonging to one atom, that together can represent every occupied orbital:

φ_i = Σ_μ b_μi χ_μ.

The share of electron pair i on atom A is

w_iA = Σ_(μ on A) b_μi², with Σ_A w_iA = 1,

where the sum is 1 because φ_i is normalized. The partial charge is what remains when each pair is divided according to its shares:

q_A = Z_A − 2 Σ_i w_iA.

The factor 2 counts the two electrons of a pair.

The occupied orbitals may be mixed among themselves by an orthogonal matrix U without changing the determinant's density. The coefficients become bU, and Σ_i (bU)_μi² = (b U Uᵀ bᵀ)_μμ = (b bᵀ)_μμ, so q_A does not change either. This freedom is used to make each pair as local as possible, by maximizing Σ_i Σ_A w_iA². The result is a set of bond pairs and of pairs held almost wholly by one atom, which are its cores and lone pairs. The criterion barely distinguishes a core from a lone pair on the same atom, but mixing the two does not change how many pairs the atom owns.

The owner of a localized pair is the atom with more than half of it. If A owns n_A pairs, its oxidation state is

OS_A = Z_A − 2 n_A.

If a pair is shared evenly by two like atoms, each receives one electron. An atom is oxidized when its oxidation state rises and reduced when it falls. A redox step is one in which some atom's oxidation state changes.

**The claim to be refuted**

The claim is: "If the computed partial charge of an atom changes in a reaction, that atom has been oxidized or reduced." The counter-example replaces methyl by hydroxyl on aluminium:

H2AlCH3 + H2O → H2AlOH + CH4.

The two Al–H bonds are spectators. The model is restricted Hartree–Fock with the def2-SVP basis. Aluminium and its three neighbours lie in a plane with 120° between bonds, the Al–O–H angle is 120°, and methyl is tetrahedral. The Al–H, Al–C and Al–O lengths are 0.158, 0.197 and 0.170 nm. These geometries are held fixed and are not fully optimized.

The functions χ_μ are intrinsic atomic orbitals. They start from the core and valence functions f of the free atoms, expressed in the molecular basis. Here f is cut from the ANO (atomic natural orbital) basis set; another choice can shift the charges by amounts comparable with the change studied here. Let O project onto the occupied orbitals, and let Õ project onto their approximate copies built from the functions f alone. The corrected functions are

χ = [O Õ + (1 − O)(1 − Õ)] f,

followed by symmetric orthonormalization. For a combination f̃ inside the range of Õ, we have Õf̃ = f̃, so the second term vanishes and χ = O f̃ is an occupied orbital. These combinations yield the whole occupied space provided that O does not make any of them vanish or become linearly dependent.

**Counting the owned pairs**

Each aluminium molecule has 24 electrons, hence 12 pairs. In H2AlCH3 the owners are:

- Al: 5 core pairs.
- C: its core, the Al–C pair and three C–H pairs, 5 in all.
- Each hydride H: its Al–H pair.
- Each methyl H: none.

The oxidation states follow:

OS(Al) = 13 − 10 = +3
OS(C) = 6 − 10 = −4
OS(hydride H) = 1 − 2 = −1
OS(methyl H) = 1 − 0 = +1.

Their sum is 3 − 4 − 2 + 3 = 0, as a neutral molecule requires.

In H2AlOH, aluminium again owns 5 pairs and the hydrides one each. Oxygen owns its core, two lone pairs, the Al–O pair and the O–H pair. Thus Al is +3, O is 8 − 10 = −2, the hydrides are −1 and the hydroxyl H is +1. The sum is 3 − 2 − 2 + 1 = 0.

In water O is −2 and H is +1; in methane C is −4 and H is +1. Comparing both sides of the reaction, Al stays +3, C stays −4, O stays −2, the two hydrides stay −1 and the other five hydrogens stay +1. No atom is oxidized or reduced. One hydrogen of water has moved to the methyl group as a proton would: it leaves its pair with oxygen and enters the pair that carbon already owned.

**The charge changes all the same**

The aluminium charge is 0.721 e in H2AlCH3 and 0.926 e in H2AlOH, a rise of 0.205 e. The shares show where it comes from. Start from +3 and subtract the electrons that aluminium holds in pairs owned by others. Then add the small part of its own pairs that lies elsewhere:

H2AlCH3: q = 3 − 0.685 − 1.594 + 0.000 = 0.721
H2AlOH: q = 3 − 0.482 − 1.592 + 0.001 = 0.927.

The second result differs from 0.926 by rounding. The first subtraction is for pairs owned by carbon or oxygen, the second for the two hydride pairs. The hydride term hardly moves. Aluminium's part in the exchanged ligand's pairs falls by 0.685 − 0.482 = 0.203 electrons, which accounts for nearly the whole rise. Oxygen leaves less of its pairs on aluminium than carbon does, but both own those pairs.

The rise also depends on how the density is divided. With density matrix D and overlap matrix S in the molecular basis, two other common charges are

Mulliken: q_A = Z_A − Σ_(μ on A) (D S)_μμ
Löwdin: q_A = Z_A − Σ_(μ on A) (S^½ D S^½)_μμ.

Both distribute the same number of electrons, since the two traces are equal. For the same two wavefunctions the changes on aluminium are:

- intrinsic atomic orbitals: +0.205 e
- Mulliken: +0.102 e
- Löwdin: −0.021 e.

Read as redox, the first two would say that aluminium is oxidized and the third that it is reduced. The three charges for H2AlCH3 alone span 0.239 e, more than any of these changes.

**The correct general statement**

(a) For any atom in a closed-shell molecule whose localized pairs all have an owner,

q_A = OS_A − R_A + L_A,

R_A = 2 Σ_(i not owned by A) w_iA,
L_A = 2 Σ_(i owned by A) (1 − w_iA).

R_A is what A holds of other atoms' pairs, and L_A is what other atoms hold of its own. Between two molecules, therefore,

Δq_A = −2 Δn_A − ΔR_A + ΔL_A, while ΔOS_A = −2 Δn_A.

A change of partial charge implies a change of oxidation state only if the sharing terms cannot account for it.

(b) Consider an exchange of single bonds

M–X + H–Y → M–Y + H–X

in which X and Y stand for the bonding atoms of the ligands. If X and Y each own their pair against both M and H, and all other pairs keep their kind and owner, no oxidation state changes.

**Proof of (a)**

Split the sum in the partial charge by ownership:

q_A = Z_A − 2 Σ_(owned) w_iA − 2 Σ_(not owned) w_iA.

The last term is −R_A. In the middle term write w_iA = 1 − (1 − w_iA). There are n_A owned pairs, so

−2 Σ_(owned) w_iA = −2 n_A + 2 Σ_(owned) (1 − w_iA) = −2 n_A + L_A.

Hence q_A = Z_A − 2 n_A + L_A − R_A = OS_A − R_A + L_A. Subtracting this equation for two molecules, with Z_A the same in both, gives the formula for Δq_A. ∎

**Proof of (b)**

Let atom A have l_A unshared pairs, cores included, and b_A single bonds. It owns p_A of the bond pairs and its partners own the other m_A, so b_A = p_A + m_A and n_A = l_A + p_A. Define the formal charge F_A = Z_A − 2 l_A − b_A, in which each bond pair is halved. Then

OS_A = Z_A − 2 l_A − 2 p_A
= F_A + b_A − 2 p_A
= F_A + m_A − p_A.

Each bond thus contributes +1 to the atom that does not own it and −1 to the atom that does. In the exchange every atom keeps its numbers of unshared pairs and bonds, so F_A is unchanged. The bond contributions are:

- M: +1 from M–X before, +1 from M–Y after.
- H: +1 from H–Y before, +1 from H–X after.
- X: −1 from M–X before, −1 from H–X after.
- Y: −1 from H–Y before, −1 from M–Y after.

No entry changes, which proves the statement. ∎

For M = Al, X = C and Y = O, the ownership conditions follow from the electronegativity order Al < H < C < O. The oxidation states computed from the shares were tested against a count using only bonds and this order, and the two agree for all seven molecules in the numerical output.

**A case in which aluminium is reduced**

The same count must be able to detect redox. Consider

H2AlCH3 → AlH + CH4.

AlH has 14 electrons, or 7 pairs. Hydrogen owns one and aluminium six: five cores and a lone pair. Thus OS(Al) = 13 − 12 = +1, and aluminium has gone from III to I. One hydrogen has gone from −1 as a hydride to +1 in methane. Aluminium gains two electrons in the count and hydrogen loses two.

The partial charge of aluminium changes only from 0.721 to 0.230 e, by −0.491 e, although its oxidation state falls by 2. Statement (a) shows why. The net sharing R − L is 3 − 0.721 = 2.279 before and 1 − 0.230 = 0.770 after. Therefore

Δq = −2 − (0.770 − 2.279) = −2 + 1.509 = −0.491.

Most of the gain in owned electrons is offset by the loss of electrons that aluminium held in other atoms' pairs.

A larger charge difference can occur without any change of oxidation state. In Al(OH)3 aluminium has charge 1.538 e, which is 0.817 e above H2AlCH3, yet it is +3 in both. Going from Al(OH)3 to H2AlCH3 would lower the charge by 0.817 e without reducing aluminium, whereas the elimination lowers it by 0.491 e and does reduce it. For these molecules and with the charges used here, no threshold on the fall in charge can separate reduction from its absence: any threshold low enough to catch the elimination also catches the step from Al(OH)3 to H2AlCH3.

This comparison concerns aluminium alone. Making Al(OH)3 from H2AlCH3 and water also converts hydrides, and that part is redox, as shown next.

**Where the exchange rule fails**

Replace methyl by hydride as the leaving ligand:

Al–H + H–OH → Al–OH + H2.

Now X is itself hydrogen, and the H–H pair is shared evenly, so the condition that X own its pair against H is broken. The hydride goes from −1 to 0 and the hydrogen from water goes from +1 to 0. Aluminium stays +3. This is a redox step between two hydrogens, so checking the metal alone does not settle whether a reaction is redox.

The second limit is an evenly shared bond. Let A and B each bring one electron to a single pair, with share w on A. Then q_A = 1 − 2w varies smoothly, while OS_A is +1 for w < ½ and −1 for w > ½. As w → 0 the bond becomes ionic and the two numbers agree. Near w = ½ the charge is almost zero and a slight change of share reverses the owner, so the oxidation state carries little chemical meaning there. The smallest owner's share of any pair is 0.541 in H2AlCH3 and 0.597 in H2AlOH. The first belongs to a C–H pair and is not far above one half, but the ownership stays the same at the other levels of calculation used below. The margin depends on the functions χ_μ: this share is 0.511 when f is taken from the STO-3G set and 0.505 with Löwdin-orthogonalized def2-SVP functions, still with carbon as owner.

Systems with unpaired electrons lie outside the statements proved here. Pairs spread over more than two atoms lie outside (b), and outside (a) as well if no atom holds more than half of the pair.

**Energy is a separate question**

The exchange has a reaction energy of −1.63 eV (−157 kJ/mol), and the elimination one of +0.90 eV. These are electronic energies at the fixed geometries, without zero-point or thermal terms, and they say nothing about barriers. Here the exchange, which is not redox, is downhill, and the elimination, which is redox, is uphill. A release of energy is therefore no evidence that electrons have changed owner. Nor is redox always uphill: the reaction of an aluminium hydride with water, which is redox, releases energy.

**How far the numbers carry**

The larger def2-TZVP basis gives a charge change of +0.214 e and a reaction energy of −1.68 eV. The PBE0 functional, which includes an approximate treatment of the electron correlation missing from Hartree–Fock, gives +0.177 e and −1.57 eV in the def2-SVP basis. The oxidation states of all four molecules in the exchange are the same at each level. The size of the charge change depends more on the partition than on the level: with f taken from the MINAO or STO-3G minimal sets it is +0.140 or +0.114 e instead of +0.205 e, and the Löwdin change goes from −0.021 to −0.116 e in def2-TZVP. The elimination energy is +0.88 eV in def2-TZVP and rises to about +1.1 eV with PBE0 or second-order perturbation theory (MP2), so its sign holds but its value moves by about 0.2 eV.

Vibration also moves the charge. For a harmonic stretch of reduced mass μ and angular frequency ω, the mean potential energy ½μω²σ² is half the mean total energy, (ħω/2) coth(ħω/2kT). Solving for the mean square displacement gives

σ² = [ħ/(2μω)] coth(ħω/2kT).

With the groups on either side of the bond treated as rigid, at 500 K this gives σ = 0.006 nm for Al–C and 0.005 nm for Al–O. The corresponding shifts of the aluminium charge are about 0.018 and 0.003 e. A bond vibration thus changes a partial charge with no reaction at all.

The practical counterpart is the growth of alumina films from trimethylaluminium and water, for which 500 K is a rough typical temperature. There, methyl groups on surface aluminium are replaced by hydroxyl. The model departs from this case most plainly in its two hydrides, since surface aluminium has oxygen neighbours. With two hydroxyl neighbours instead, the charges are 1.337 e before and 1.538 e after the exchange. Each is about 0.6 e higher than in the hydride model, but the change, +0.201 e, is almost the same. The extended surface, higher coordination and bridging between aluminium atoms are not sized here. By the counting rule, an extra oxygen atom that donates a lone pair and still owns it leaves n_Al, and so the state +3, unchanged, while the partial charge may shift.

The remaining values are in the numerical output below.

Table of computed values

```
Level: RHF/def2-SVP, fixed geometries; charges in e
bond length AlH: 0.158 nm
bond length AlC: 0.197 nm
bond length AlO: 0.170 nm
bond length CH: 0.109 nm
bond length OH: 0.095 nm
bond length in diatomic AlH: 0.165 nm
H2AlCH3: oxidation states Al+3 C-4 H+1 H+1 H+1 H-1 H-1
H2AlOH: oxidation states Al+3 O-2 H+1 H-1 H-1
H2O: oxidation states O-2 H+1 H+1
CH4: oxidation states C-4 H+1 H+1 H+1 H+1
AlH: oxidation states Al+1 H-1
(HO)2AlCH3: oxidation states Al+3 C-4 H+1 H+1 H+1 O-2 H+1 O-2 H+1
Al(OH)3: oxidation states Al+3 O-2 H+1 O-2 H+1 O-2 H+1
H2AlCH3: Al charge IAO 0.721, Mulliken 0.849, Lowdin 0.610 e
H2AlCH3: electrons on Al from CH3/OH pairs 0.685, from two hydride pairs 1.594; lost by Al pairs 0.000
H2AlCH3: group charge of CH3/OH -0.308, of two hydrides -0.413 e
H2AlCH3: smallest owner share of any pair 0.541
H2AlOH: Al charge IAO 0.926, Mulliken 0.951, Lowdin 0.589 e
H2AlOH: electrons on Al from CH3/OH pairs 0.482, from two hydride pairs 1.592; lost by Al pairs 0.001
H2AlOH: group charge of CH3/OH -0.506, of two hydrides -0.420 e
H2AlOH: smallest owner share of any pair 0.597
Al charge change CH3 -> OH, IAO: +0.205 e
Al charge change CH3 -> OH, Mulliken: +0.102 e
Al charge change CH3 -> OH, Lowdin: -0.021 e
spread of H2AlCH3 Al charge over schemes: 0.239 e
AlH: Al charge IAO 0.230 e
(HO)2AlCH3: Al charge IAO 1.337 e
Al(OH)3: Al charge IAO 1.538 e
pairs owned by Al (5 are core): H2AlCH3 5, H2AlOH 5, AlH 6
Al charge change H2AlCH3 -> AlH (redox): -0.491 e
Al charge change H2AlCH3 -> Al(OH)3 (no redox): +0.817 e
Al charge change CH3 -> OH with two OH neighbours: +0.201 e
exchange reaction energy: -1.63 eV = -157 kJ/mol
elimination H2AlCH3 -> AlH + CH4 energy: 0.90 eV
RHF/def2-TZVP: Al charges IAO 0.731 and 0.945 e, change +0.214 e
RHF/def2-TZVP: Mulliken change +0.069 e, exchange energy -1.68 eV
PBE0/def2-SVP: Al charges IAO 0.588 and 0.765 e, change +0.177 e
PBE0/def2-SVP: Mulliken change +0.055 e, exchange energy -1.57 eV
temperature: 500 K; stretch step 0.005 nm
H2AlCH3: energy minimum along Al-C lies +0.0006 nm from input
H2AlCH3: rms stretch 0.0060 nm, Al charge shift 0.0176 e
H2AlOH: energy minimum along Al-O lies +0.0000 nm from input
H2AlOH: rms stretch 0.0046 nm, Al charge shift 0.0034 e
```
